# Electron-hole exchange and the dark-bright gap in a small sphere: a program that tests the result

```python
# Result under test: short-range electron-hole exchange in a small hard-wall
# sphere, divided by its bulk value, is C*(a/R)^3 with
#   C = pi*F,  F = Si(2 pi) - Si(4 pi)/2.
# R: sphere radius, a: bulk exciton Bohr radius, s: electron-hole distance.
# Exchange is a contact term, so it follows the coincidence density.
# Long-range exchange adds one third of the bulk longitudinal-transverse
# splitting, multiplied by the same ratio. Lengths nm, energies eV or meV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solveh_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import sici, spherical_jn

pi = np.pi
F = sici(2 * pi)[0] - sici(4 * pi)[0] / 2
C = pi * F
H2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9

# Rough parameters for a CdSe-like sphere, treated as cubic
m_e, m_h, eps_in, eps_out = 0.13, 0.45, 9.5, 2.0
sr_bulk, lt_bulk = 0.12, 1.0          # meV
barrier_e, barrier_h = 3.0, 2.0       # eV
light_heavy = 0.30                    # light-hole / heavy-hole mass
crystal = 25.0                       # meV, wurtzite-like splitting
band_gap = 1.7                       # eV
R0 = 1.5                             # nm
a = bohr_nm * eps_in * (1 / m_e + 1 / m_h)


def flux_matrix(faces, coeff):
    """Radial divergence operator on cells, without the outer boundary."""
    h = faces[1] - faces[0]
    inner = faces[1:-1]**2 * 2 / (1 / coeff[:-1] + 1 / coeff[1:]) / h
    diag = np.zeros(len(coeff))
    diag[:-1] += inner
    diag[1:] += inner
    return diag, -inner


def ground_state(radius, box, cells, mass_in, mass_out, barrier):
    """Lowest s state by diagonalization: energy, density, cell volumes."""
    faces = np.linspace(0, box, cells + 1)
    mids = (faces[1:] + faces[:-1]) / 2
    vol = np.diff(faces**3) / 3
    inside = mids < radius
    coeff = np.where(inside, 1 / mass_in, 1 / mass_out)
    diag, off = flux_matrix(faces, coeff)
    diag[-1] += 2 * box**2 * coeff[-1] / faces[1]
    diag = diag / vol + np.where(inside, 0, barrier) / H2
    off = off / np.sqrt(vol[:-1] * vol[1:])
    val, vec = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))
    return H2 * val[0], vec[:, 0]**2 / (4 * pi * vol), 4 * pi * vol


# Coincidence density: quadrature and a diagonalized hard-wall sphere
integral = quad(lambda x: np.sin(x)**4 / x**2, 0, pi)[0]
assert abs(integral - F) < 1e-9
energy_hard, dens, vol = ground_state(R0, R0, 2000, m_e, m_e, 0.0)
F_grid = np.sum(dens**2 * vol) * R0**3
assert abs(F_grid / F - 1) < 1e-3
assert abs(energy_hard / (H2 * pi**2 / (m_e * R0**2)) - 1) < 1e-3
norm_1s = quad(lambda r: 4 * pi * r**2 * np.exp(-2 * r), 0, np.inf)[0]
assert abs(F_grid * norm_1s / C - 1) < 1e-3

# Distribution of the distance s (units of R) of two independent particles
x, w = np.polynomial.legendre.leggauss(300)
r, wr = (x + 1) / 2, w / 2
x, w = np.polynomial.legendre.leggauss(500)
s, ws = x + 1, w


def cumulative(y):
    """Integral of sin^2(pi r)/(2 pi r) from 0 to y."""
    y = np.maximum(y, 1e-12)
    return (np.log(2 * pi * y) + np.euler_gamma - sici(2 * pi * y)[1]) / (4 * pi)


g = np.sin(pi * r)**2 / (2 * pi * r)
upper = cumulative(np.minimum(1, r[None, :] + s[:, None]))
lower = cumulative(np.minimum(1, np.abs(r[None, :] - s[:, None])))
P = 8 * pi**2 * s * ((upper - lower) @ (wr * g))
assert abs(np.sum(ws * P) - 1) < 1e-5
assert abs(np.sum(ws * P * s**2) - 2 * (1 / 3 - 1 / (2 * pi**2))) < 1e-5
assert abs(P[0] / (4 * pi * s[0]**2) / F - 1) < 1e-3
mean_s, mean_inv = np.sum(ws * P * s), np.sum(ws * P / s)


def correlation(rho):
    """Variational gain of coincidence density at R/a = rho, and b*a."""
    def energy(t):
        weight = ws * P * np.exp(-2 * t * rho * s)
        return t**2 - 2 * np.sum(weight / s) / (rho * np.sum(weight))
    t = minimize_scalar(energy, bounds=(0, 1.5), method="bounded",
                        options={"xatol": 1e-9}).x
    return 1 / np.sum(ws * P * np.exp(-2 * t * rho * s)), t


slope = 4 * mean_s * (mean_s * mean_inv - 1)
small_gain = correlation(0.01)[0]
assert abs((small_gain - 1) / 0.01 / slope - 1) < 0.05
large_ratio = C / 40**3 * correlation(40.0)[0]
assert abs(large_ratio - 1) < 0.03    # finite-size remainder at R = 40 a


# Spin structure: electron 1/2, hole 3/2
def spin(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)]


S, J, L = spin(0.5), spin(1.5), spin(2)
sigma_J = sum(np.kron(2 * p, q) for p, q in zip(S, J))
levels = np.linalg.eigvalsh(-sigma_J)
assert np.allclose(levels, [-1.5] * 5 + [2.5] * 3)
bright = (1.5 * np.eye(8) - sigma_J) / 4
Fz = np.diag(np.kron(S[2], np.eye(4)) + np.kron(np.eye(2), J[2])).real
Jz2 = np.kron(np.eye(2), J[2] @ J[2])


def crystal_gaps(exchange):
    """Both |Fz|=1 levels measured from the dark |Fz|=2 level, meV."""
    H = exchange * bright - crystal / 2 * (Jz2 - 1.25 * np.eye(8))
    one = np.where(np.isclose(Fz, 1))[0]
    two = np.where(np.isclose(Fz, 2))[0][0]
    return np.linalg.eigvalsh(H[np.ix_(one, one)]) - H[two, two].real


cap = crystal_gaps(1e6)[0]
assert abs(cap / crystal - 0.75) < 1e-3

# Long-range exchange: bulk longitudinal wave, then sphere (Gaussian units)
n = 500
z = np.arange(1, n) / n
lap = (np.diag(2 * np.ones(n - 1)) - np.diag(np.ones(n - 2), 1)
       - np.diag(np.ones(n - 2), -1)) * n**2
charge = 2 * pi * np.sin(2 * pi * z)
pot = np.linalg.solve(lap, 4 * pi * charge)
wave_energy = np.sum(charge * pot) / n / 0.5   # mean of cos^2 is 1/2
assert abs(wave_energy / (4 * pi) - 1) < 1e-3


def sphere_energy(eps_ratio):
    """Transition charge times its potential (twice the self-energy)."""
    faces = np.linspace(0, 6, 6001)
    mids, h = (faces[1:] + faces[:-1]) / 2, faces[1]
    v = np.diff(faces**3) / 3
    eps = np.where(mids < 1, 1.0, eps_ratio)
    diag, off = flux_matrix(faces, eps)
    diag += 2 * eps * h
    diag[-1] += 2 * faces[-1] * eps[-1] / (1 + h / faces[-1])
    slope_n = (pi * np.sin(2 * pi * mids) / mids**2
               - 2 * np.sin(pi * mids)**2 / mids**3) / (2 * pi)
    q = np.where(mids < 1, -slope_n, 0)
    V = solveh_banded(np.array([diag, np.append(off, 0)]),
                      4 * pi * q * v, lower=True)
    return 4 * pi / 3 * np.sum(q * V * v)


uniform = sphere_energy(1.0)
assert abs(uniform / (wave_energy * F_grid) - 1 / 3) < 2e-3
e = eps_out / eps_in
contrast = sphere_energy(e) / uniform
contrast_formula = 1 + 2 * (1 - e) / (1 + 2 * e) / (4 * pi * F / 3)
assert abs(contrast / contrast_formula - 1) < 5e-3

# Finite barriers: diagonalization, checked by the matching condition
states = []
for mass, wall in ((m_e, barrier_e), (m_h, barrier_h)):
    E, d, vol = ground_state(R0, 2 * R0, 4000, mass, 1.0, wall)
    k, kappa = np.sqrt(mass * E / H2), np.sqrt((wall - E) / H2)
    left = (k / np.tan(k * R0) - 1 / R0) / mass
    assert abs(left / (-(kappa + 1 / R0)) - 1) < 1e-2
    states.append((E, d))
leakage = np.sum(states[0][1] * states[1][1] * vol) * R0**3 / F


# Heavy-light mixing: hole envelopes with orbital momentum 0 and 2
def hole_root(beta):
    q = np.sqrt(beta)
    return brentq(lambda y: spherical_jn(0, y) * spherical_jn(2, q * y)
                  + spherical_jn(2, y) * spherical_jn(0, q * y), 3.0, 5.763)


def mixed_overlap(beta):
    y, q = hole_root(beta), np.sqrt(beta)
    c = spherical_jn(2, y) / spherical_jn(2, q * y)
    f0 = spherical_jn(0, y * r) + c * spherical_jn(0, q * y * r)
    f2 = spherical_jn(2, y * r) - c * spherical_jn(2, q * y * r)
    norm = np.sum(wr * r**2 * (f0**2 + f2**2))
    rho_e = np.sin(pi * r)**2 / (2 * pi * r**2)
    share = np.sum(wr * r**2 * f2**2) / norm
    return np.sum(wr * r**2 * rho_e * (f0**2 + 0.2 * f2**2)) / norm, share


assert abs(mixed_overlap(1.0)[0] / F - 1) < 1e-6
tot = [np.kron(p, np.eye(4)) + np.kron(np.eye(5), q) for p, q in zip(L, J)]
val, vec = np.linalg.eigh(sum(t @ t for t in tot))
sub = vec[:, np.isclose(val, 3.75)]
proj = sub @ sub.conj().T
Jz = np.kron(np.eye(5), J[2])
spin_share = (np.trace(proj @ Jz @ tot[2])
              / np.trace(proj @ tot[2] @ tot[2])).real
assert abs(spin_share - 0.2) < 1e-10
num = np.arange(1, 25)
k0 = num * pi
k2 = np.array([brentq(lambda y: spherical_jn(2, y), (i + 0.5) * pi,
                      (i + 1) * pi) for i in num])
b0, b2 = spherical_jn(0, np.outer(k0, r)), spherical_jn(2, np.outer(k2, r))
n0, n2 = np.sqrt(b0**2 @ (wr * r**2)), np.sqrt(b2**2 @ (wr * r**2))
A, B = (1 + 1 / light_heavy) / 2, (1 - 1 / light_heavy) / 2
cross = (b2 * wr * r**2) @ spherical_jn(2, np.outer(k0, r)).T
cross = B * cross * k0**2 / np.outer(n2, n0)
H = np.block([[np.diag(A * k0**2), cross.T], [cross, np.diag(A * k2**2)]])
root = hole_root(light_heavy)
hole_eig = np.linalg.eigvalsh(H)[0]
assert abs(hole_eig / root**2 - 1) < 1e-2
mixing, d_share = mixed_overlap(light_heavy)
mixing /= F

# Output
print(f"Si(2 pi) = {sici(2*pi)[0]:.6f}, Si(4 pi) = {sici(4*pi)[0]:.6f}")
print(f"F from sine integrals = {F:.6f}, by quadrature = {integral:.6f}")
print(f"F from diagonalized sphere = {F_grid:.5f}")
print(f"C = pi F = {C:.5f}")
print(f"ratio equals one at R/a = {C**(1/3):.4f}")
print(f"mean s/R = {mean_s:.4f}, mean R/s = {mean_inv:.4f}")
print(f"first correlation correction (low estimate) = 1 + {slope:.3f} R/a")
print(f"variational dot/bulk ratio at R = 40 a: {large_ratio:.4f}")
print(f"sphere/longitudinal-wave energy = {uniform/(wave_energy*F_grid):.4f}")
print("Rough inputs, CdSe-like sphere treated as cubic:")
print(f"electron mass {m_e}, hole mass {m_h} (free-electron masses)")
print(f"dielectric constant inside {eps_in}, outside {eps_out}")
print(f"bulk short-range gap {sr_bulk} meV, LT splitting {lt_bulk} meV")
print(f"exciton Bohr radius a = {a:.3f} nm")
print(f"radius where ratio equals one = {a*C**(1/3):.2f} nm")
print(f"short-range gap coefficient = {sr_bulk*C*a**3:.1f} meV nm^3")
print(f"total gap coefficient = {(sr_bulk+lt_bulk/3)*C*a**3:.1f} meV nm^3")
print("R(nm)  R/a   ratio   SR(meV)  LR(meV)  total(meV)  corr.factor (low estimate)")
for R in (1.0, 1.5, 2.0, 2.5, 3.0):
    q = C * (a / R)**3
    print(f"{R:4.1f}  {R/a:5.3f} {q:7.2f} {sr_bulk*q:8.2f} "
          f"{lt_bulk*q/3:8.2f} {(sr_bulk+lt_bulk/3)*q:9.2f} "
          f"{correlation(R/a)[0]:10.3f}")
ratio = C * (a / R0)**3
gain, t = correlation(R0 / a)
total = (sr_bulk + lt_bulk / 3) * ratio
low, high = crystal_gaps(total)
product = gain * leakage * mixing
print(f"Neglected effects at R = {R0} nm:")
print(f"correlation factor (low estimate) = {gain:.3f} (b a = {t:.3f})")
print(f"barriers: electron {barrier_e} eV, hole {barrier_h} eV")
print(f"finite-barrier factor = {leakage:.3f}")
print(f"light/heavy hole mass ratio = {light_heavy}")
print(f"hole root = {root:.4f}, from matrix = {np.sqrt(hole_eig):.4f}")
print(f"hole d-wave share = {d_share:.3f}")
print(f"hole-mixing factor (short range) = {mixing:.3f}")
print(f"product of these three factors = {product:.3f}")
print(f"short-range gap, factors taken as independent (low estimate) = {sr_bulk*ratio*product:.2f} meV")
print(f"dielectric-contrast factor (long range, hard wall, uncorrelated pair, near-static constant inside) = {contrast:.3f}")
print(f"crystal splitting {crystal} meV: cap on lowest gap {cap:.2f} meV")
print(f"lower, upper bright of projection one above dark = {low:.2f}, {high:.2f} meV")
print(f"electron confinement energy, hard wall = {energy_hard:.3f} eV")
print(f"same, finite barrier = {states[0][0]:.3f} eV")
print(f"hard-wall energy / band gap ({band_gap} eV) = {energy_hard/band_gap:.2f}")
print(f"thermal energy at 300 K = {const.k*300/const.e*1e3:.2f} meV")
print(f"thermal energy at 4 K = {const.k*4/const.e*1e3:.3f} meV")
print("verified")
```

It prints:

```
Si(2 pi) = 1.418152, Si(4 pi) = 1.492161
F from sine integrals = 0.672071, by quadrature = 0.672071
F from diagonalized sphere = 0.67207
C = pi F = 2.11137
ratio equals one at R/a = 1.2829
mean s/R = 0.6993, mean R/s = 1.7861
first correlation correction (low estimate) = 1 + 0.697 R/a
variational dot/bulk ratio at R = 40 a: 0.9980
sphere/longitudinal-wave energy = 0.3333
Rough inputs, CdSe-like sphere treated as cubic:
electron mass 0.13, hole mass 0.45 (free-electron masses)
dielectric constant inside 9.5, outside 2.0
bulk short-range gap 0.12 meV, LT splitting 1.0 meV
exciton Bohr radius a = 4.984 nm
radius where ratio equals one = 6.39 nm
short-range gap coefficient = 31.4 meV nm^3
total gap coefficient = 118.5 meV nm^3
R(nm)  R/a   ratio   SR(meV)  LR(meV)  total(meV)  corr.factor (low estimate)
 1.0  0.201  261.43    31.37    87.14    118.51      1.153
 1.5  0.301   77.46     9.30    25.82     35.12      1.241
 2.0  0.401   32.68     3.92    10.89     14.81      1.337
 2.5  0.502   16.73     2.01     5.58      7.58      1.443
 3.0  0.602    9.68     1.16     3.23      4.39      1.560
Neglected effects at R = 1.5 nm:
correlation factor (low estimate) = 1.241 (b a = 0.522)
barriers: electron 3.0 eV, hole 2.0 eV
finite-barrier factor = 0.432
light/heavy hole mass ratio = 0.3
hole root = 4.4927, from matrix = 4.4927
hole d-wave share = 0.040
hole-mixing factor (short range) = 1.096
product of these three factors = 0.588
short-range gap, factors taken as independent (low estimate) = 5.47 meV
dielectric-contrast factor (long range, hard wall, uncorrelated pair, near-static constant inside) = 1.395
crystal splitting 25.0 meV: cap on lowest gap 18.75 meV
lower, upper bright of projection one above dark = 14.40, 45.71 meV
electron confinement energy, hard wall = 1.286 eV
same, finite barrier = 0.483 eV
hard-wall energy / band gap (1.7 eV) = 0.76
thermal energy at 300 K = 25.85 meV
thermal energy at 4 K = 0.345 meV
verified
```
